# Oxygen pressure set by a carbon dioxide and carbon monoxide mixture

## Problem

A furnace at $T=1273$ K is fed with equal amounts of CO$_2$ and CO at a total pressure $P=760$ Torr. An iron sample inside is to grow an oxide scale. No oxygen is added, yet the gas has a definite oxygen partial pressure because

$$
\mathrm{CO}+\tfrac12\,\mathrm{O_2}\rightleftharpoons\mathrm{CO_2}.
$$

Treat the gases as ideal and assume that this reaction reaches equilibrium. The standard pressure is $p_0=1$ bar $=750.06$ Torr. Per CO molecule, take the rough values $\Delta H=-2.92$ eV and $\Delta S=-0.89$ meV/K for the reaction from left to right, with every gas at $p_0$.

1. Derive the oxygen pressure in terms of $r=p_{\mathrm{CO_2}}/p_{\mathrm{CO}}$ and the equilibrium constant $K$.
2. Evaluate it for this furnace.
3. Decide whether the fed ratio may be used for $r$, first for a clean feed and then for one containing 10 ppm of O$_2$.
4. Find which iron phase is stable in this gas, and whether graphite can form. Rough free energies at 1273 K are $-1.88$ eV for $\mathrm{Fe}+\frac12\mathrm{O_2}\to\mathrm{FeO}$ (wustite) and $-1.60$ eV for $3\,\mathrm{FeO}+\frac12\mathrm{O_2}\to\mathrm{Fe_3O_4}$ (magnetite). For $2\,\mathrm{CO}\to\mathrm{C}+\mathrm{CO_2}$, take $\Delta H_C=-1.75$ eV and $\Delta S_C=-1.79$ meV/K.

The algebra holds in atomic units, with energies in hartree and $k_B$ in hartree per kelvin. The equilibrium constants and limiting ratios depend on energies only through their ratios to $k_BT$, so they can be evaluated in eV.

## Hints

**Hint 1.** At fixed temperature and total pressure, equilibrium is the minimum of the Gibbs energy. Let the reaction advance by a small amount and ask when the Gibbs energy stops changing.

**Hint 2.** One CO molecule consumes half an O$_2$ molecule. Follow that factor of one half through the logarithms.

**Hint 3.** For part 3, count atoms. Each O$_2$ molecule that disappears turns two CO molecules into two CO$_2$ molecules.

**Hint 4.** A solid oxide in equilibrium with its parent solid fixes its own oxygen pressure. Compare that pressure with the one set by the gas.

## Solution

### 1. The equilibrium law

At constant temperature, the chemical potential of an ideal gas changes with pressure by its volume per molecule, $d\mu=(k_BT/p)\,dp$. Integration from $p_0$ to $p_i$ gives

$$
\mu_i=\mu_i^0(T)+k_BT\ln\frac{p_i}{p_0}.
$$

In an ideal mixture each gas follows this law with its own partial pressure $p_i=x_iP$, where $x_i$ is its mole fraction.

The Gibbs energy is $G=\sum_i N_i\mu_i$. When the numbers $N_i$ change at fixed $T$ and $P$,

$$
dG=\sum_i\mu_i\,dN_i+\sum_iN_i\,d\mu_i .
$$

The second sum vanishes. With $N=\sum_iN_i$, it equals $k_BT\sum_iN_i\,dx_i/x_i=k_BTN\sum_idx_i$, and the mole fractions always add to one.

Let the reaction produce $d\xi$ molecules of CO$_2$. Then $dN_{\mathrm{CO_2}}=d\xi$, $dN_{\mathrm{CO}}=-d\xi$ and $dN_{\mathrm{O_2}}=-d\xi/2$, so

$$
\frac{dG}{d\xi}=\mu_{\mathrm{CO_2}}-\mu_{\mathrm{CO}}-\tfrac12\mu_{\mathrm{O_2}}=0 .
$$

This stationary point is a minimum, because differentiating once more gives

$$
\frac{1}{k_BT}\frac{d^2G}{d\xi^2}
=\frac1{N_{\mathrm{CO_2}}}+\frac1{N_{\mathrm{CO}}}
+\frac1{4N_{\mathrm{O_2}}}-\frac1{4N}>0 .
$$

The last term comes from the change in the total number of molecules. It is smaller than the term before it because $N>N_{\mathrm{O_2}}$.

Define $\Delta G=\mu^0_{\mathrm{CO_2}}-\mu^0_{\mathrm{CO}}-\frac12\mu^0_{\mathrm{O_2}}$. Inserting the chemical potentials into the equilibrium condition gives

$$
\Delta G+k_BT\left[\ln\frac{p_{\mathrm{CO_2}}}{p_{\mathrm{CO}}}
-\frac12\ln\frac{p_{\mathrm{O_2}}}{p_0}\right]=0 .
$$

The standard pressures of CO$_2$ and CO have cancelled. Dividing by $-k_BT$ and exponentiating,

$$
K\equiv e^{-\Delta G/k_BT}
=r\left(\frac{p_0}{p_{\mathrm{O_2}}}\right)^{1/2}.
$$

Solving for the square root and squaring gives

$$
\boxed{\,p_{\mathrm{O_2}}=p_0\left(\frac rK\right)^2\,}
$$

The square reflects the half molecule of O$_2$ in the reaction. A tenfold increase in $r$ therefore raises the oxygen pressure a hundredfold at fixed temperature.

The total pressure does not appear, because compression or dilution with an inert gas scales $p_{\mathrm{CO_2}}$ and $p_{\mathrm{CO}}$ by the same factor. This independence holds at a fixed equilibrium ratio.

### 2. The number

The reaction free energy is

$$
\Delta G=\Delta H-T\Delta S
=-2.92+1273\times0.00089=-1.787\ \text{eV}.
$$

With $k_BT=0.1097$ eV,

$$
\ln K=\frac{1.787}{0.1097}=16.29,\qquad K=1.188\times10^7 .
$$

For $r=1$,

$$
p_{\mathrm{O_2}}=\frac{750.06\ \text{Torr}}{(1.188\times10^7)^2}
=5.3\times10^{-12}\ \text{Torr}=7.1\times10^{-15}\ \text{bar}.
$$

A direct numerical minimization of the Gibbs energy for this feed, temperature and pressure, which does not use the law just derived, also gives $5.315\times10^{-12}$ Torr. The agreement tests the algebra; it says nothing about the accuracy of the rough $\Delta H$ and $\Delta S$.

The pressure corresponds to about $4\times10^4$ O$_2$ molecules per cm$^3$. CO$_2$, at 380 Torr, is more abundant by a factor of about $7\times10^{13}$. The oxygen pressure is thus a measure of the oxygen chemical potential, while nearly all the oxygen available for oxidation is stored in CO$_2$.

### 3. Fed ratio and equilibrium ratio

The law contains the ratio after reaction, whereas a flow controller sets the ratio before it. Let the fed amounts of CO$_2$, CO and O$_2$ be $a$, $b$ and $c$, with $a+b=1$, and let $d$ be the final amount of O$_2$. The amount $c-d$ of O$_2$ has disappeared, so two CO molecules have become CO$_2$ for each O$_2$ lost:

$$
r=\frac{a+2(c-d)}{b-2(c-d)} .
$$

If $2|c-d|$ is much smaller than both $a$ and $b$, the logarithm can be expanded to first order:

$$
\ln r-\ln\frac ab
=\ln\!\left[1+\frac{2(c-d)}a\right]-\ln\!\left[1-\frac{2(c-d)}b\right]
\approx2(c-d)\left(\frac1a+\frac1b\right).
$$

Since $\ln p_{\mathrm{O_2}}$ contains $2\ln r$, its shift from the value calculated with the fed ratio is

$$
\delta\ln p_{\mathrm{O_2}}\approx4(c-d)\left(\frac1a+\frac1b\right).
$$

For a clean feed, $c=0$. The reaction conserves the sum of CO$_2$ and CO, so the final total amount is $1+d$, and $d\approx p_{\mathrm{O_2}}/P=7.0\times10^{-15}$. With $a=b=\frac12$,

$$
\delta\ln p_{\mathrm{O_2}}\approx-4(7.0\times10^{-15})(4)
=-1.1\times10^{-13}.
$$

The sign is negative because dissociation makes CO and so lowers $r$. This estimate counts O$_2$ as the only oxygen product. At so low an oxygen pressure, free O atoms are about as common as O$_2$ and add a shift of similar size. Dissociation remains negligible here.

Now let the feed contain 10 ppm of O$_2$ relative to CO$_2$ plus CO, so that $c=10^{-5}$. Almost all of it reacts, and

$$
\delta\ln p_{\mathrm{O_2}}\approx4(10^{-5})(4)=1.6\times10^{-4}.
$$

The oxygen pressure rises by 0.016%. In an inert gas at the same total pressure, the same fraction of oxygen would give 0.0076 Torr, over a billion times the value set by the mixture. The mixture is a buffer: a small addition of oxygen is consumed by a large stock of CO and hardly changes the ratio. This protection depends on the reaction having time to occur.

The fed ratio may therefore be used in both cases, provided that the gas equilibrates.

### 4. Iron phases and graphite

Consider an oxidation step that takes up half an O$_2$ molecule and has free energy $\Delta G_{\mathrm{ox}}$. Treat its solids as pure phases of fixed composition. At equilibrium, the rise in chemical potential of the solids equals $\frac12\mu_{\mathrm{O_2}}$. Moving the standard part of $\mu_{\mathrm{O_2}}$ into $\Delta G_{\mathrm{ox}}$ leaves

$$
\Delta G_{\mathrm{ox}}=\frac{k_BT}{2}\ln\frac{p_{\mathrm{O_2}}}{p_0},
\qquad
p_{\mathrm{O_2}}=p_0e^{2\Delta G_{\mathrm{ox}}/k_BT}.
$$

Setting this equal to $p_0(r/K)^2$ and taking the positive root gives the limiting ratio

$$
r_{\mathrm{lim}}=K e^{\Delta G_{\mathrm{ox}}/k_BT}
=\exp\!\left(\frac{\Delta G_{\mathrm{ox}}-\Delta G}{k_BT}\right).
$$

A larger ratio supplies oxygen at a higher chemical potential and drives the oxidation step forward. For the two boundaries,

$$
r_{\mathrm{Fe/FeO}}=e^{(-1.88+1.787)/0.1097}=0.43,
$$

$$
r_{\mathrm{FeO/Fe_3O_4}}=e^{(-1.60+1.787)/0.1097}=5.5 .
$$

The corresponding oxygen pressures are $9.8\times10^{-13}$ and $1.6\times10^{-10}$ Torr. These limits carry the error of the rough inputs: fits to measured oxide equilibria put the ratios near 0.41 and 4.8. The fed ratio of 1 lies between the limits, so wustite is the stable phase in contact with this gas. Below a ratio of about 0.43, the gas would reduce wustite to iron.

For graphite, write $\mu_C=\mu_C^0+k_BT\ln a_C$, where $a_C$ is the carbon activity and $a_C=1$ for graphite. The condition $\mu_C+\mu_{\mathrm{CO_2}}=2\mu_{\mathrm{CO}}$ becomes

$$
\Delta G_C+k_BT\ln\frac{a_C\,p_{\mathrm{CO_2}}p_0}{p_{\mathrm{CO}}^2}=0,
\qquad
a_C=e^{-\Delta G_C/k_BT}\frac{p_{\mathrm{CO}}^2}{p_{\mathrm{CO_2}}p_0}.
$$

Here $\Delta G_C=-1.75+1273\times0.00179=0.529$ eV, so

$$
a_C=e^{-0.529/0.1097}\,\frac{380^2}{380\times750.06}=0.0041 .
$$

Since $a_C<1$, this gas has no tendency to deposit graphite at 1273 K. Unlike the oxygen pressure, $a_C$ does depend on total pressure, because two gas molecules produce only one.

The deposition reaction releases heat, so cooling favours it. Keeping $r=1$ and $P=760$ Torr, and using the same $\Delta H_C$ and $\Delta S_C$, the condition $a_C=1$ gives

$$
T=\frac{-\Delta H_C}{-\Delta S_C+k_B\ln(750.06/380)}\approx950\ \text{K}.
$$

Cooler parts of the gas line can therefore favour soot even when the sample zone does not. Whether soot appears there also depends on the reaction rate.

### The model beside a real furnace

Growth of wustite on iron near 1000 °C in CO$_2$/CO at about atmospheric pressure is a real use of such mixtures, and the parameters above are rough values for that case. The main uncertainties are as follows.

- **Free energy.** An error of $+0.02$ eV in $\Delta G$ multiplies the calculated $p_{\mathrm{O_2}}$ by $e^{2(0.02)/0.1097}=1.44$. Tabulated thermochemical data give $\Delta G\approx-1.783$ eV and about $5.8\times10^{-12}$ Torr, some 8% higher, so the result should be read as 5 to $6\times10^{-12}$ Torr.
- **Gas imperfection.** To leading order, let interactions add $B_iP$ to each chemical potential, where $B_i$ is a volume per molecule. The equilibrium condition then shifts $\ln p_{\mathrm{O_2}}$ by $[2(B_{\mathrm{CO_2}}-B_{\mathrm{CO}})-B_{\mathrm{O_2}}]P/k_BT$. At this temperature the $B_i$ are of order 50 Å$^3$. If all three terms added at that size, the shift would be about 0.0014 in magnitude. Lennard-Jones estimates make all three $B_i$ positive, so the terms partly cancel and the shift is a few times $10^{-4}$ or less.
- **Thermal diffusion.** In stagnant gas between a cold inlet and the hot zone, the CO$_2$ fraction $x$ can obey $dx/d\ln T=-\alpha x(1-x)$. Since $d\ln r=dx/[x(1-x)]$, integration gives $r_{\mathrm{hot}}=r_{\mathrm{cold}}(T_{\mathrm{cold}}/T_{\mathrm{hot}})^\alpha$. As an illustration, a constant $\alpha=0.05$ and a cold end at 300 K multiply the ratio by 0.93 and $p_{\mathrm{O_2}}$ by 0.865. The real $\alpha$ varies with temperature and is probably larger. A constant value of 0.1 would multiply $p_{\mathrm{O_2}}$ by 0.75, and a kinetic-theory estimate with Lennard-Jones forces gives $\alpha$ rising from about 0.07 at 300 K to 0.13 at 1273 K, a factor near 0.72. A sufficiently fast flow suppresses this separation.
- **Incomplete reaction.** This can be the most serious failure. If the 10 ppm of O$_2$ did not react at all, its pressure would remain 0.0076 Torr, and the equilibrium law would not describe the gas.

Three further limits concern the sample. Real wustite has a variable composition, which the fixed formula FeO ignores. Iron can also dissolve carbon at activities below one, so the absence of graphite does not exclude carbon uptake. Finally, a growing scale consumes CO$_2$ and releases CO at its surface. The local ratio can then fall below the fed one unless gas transport is fast enough.

## Variation 1: almost pure CO$_2$

**Question.** At the same temperature and total pressure, what happens when the fed ratio becomes very large? What oxygen pressure does pure CO$_2$ give?

**Solution.** The boxed law with the fed ratio would diverge for pure CO$_2$. It fails because dissociation produces CO, which can no longer be neglected beside the fed amount $b$.

Take $c=0$, $a\approx1$ and $d\ll1$. The final ratio is $r\approx1/(b+2d)$, and the oxygen pressure is $Pd$. Substitution into the equilibrium law gives

$$
\frac{Pd}{p_0}=\frac1{K^2(b+2d)^2},
\qquad
d(b+2d)^2=\frac{p_0}{K^2P}.
$$

For pure CO$_2$, $b=0$. Then $4d^3=p_0/(K^2P)$, and

$$
p_{\mathrm{O_2}}=P\left(\frac{p_0}{4K^2P}\right)^{1/3}
=0.0092\ \text{Torr}.
$$

Adding CO lowers this value, because $d$ must fall as $b$ rises if $d(b+2d)^2$ is to stay constant. For pure CO$_2$, the oxygen pressure scales as $P^{2/3}$: the feed no longer fixes the equilibrium ratio, which itself depends on $P$.

To find where the fed ratio begins to fail, use the shift from part 3. For large $r$, $b\approx1/r$ and $d\approx r^2p_0/(K^2P)$, so the relative error is about $4d/b$. Setting it to 0.01 gives

$$
r^3=0.0025\,\frac{K^2P}{p_0},\qquad r\approx7.1\times10^3 .
$$

Direct minimization of the Gibbs energy at this fed ratio finds the simple formula 0.99% too high, in agreement with the estimate.

At a fed ratio of $10^5$ the failure is plain. The fed-ratio formula gives 0.053 Torr, while minimization gives 0.0068 Torr. The equilibrium ratio has fallen to $3.6\times10^4$, and inserting that value into the boxed law recovers the smaller pressure. The equilibrium law remains valid; the replacement of its ratio by the fed one does not.

## Variation 2: a furnace 10 K too hot

**Question.** The equal mixture is kept, but the sample is at 1283 K instead of 1273 K. How does the oxygen pressure change, and what ratio would restore it?

**Solution.** Take the logarithm of the boxed law and insert $\ln K=-\Delta H/(k_BT)+\Delta S/k_B$:

$$
\ln\frac{p_{\mathrm{O_2}}}{p_0}
=2\ln r+\frac{2\Delta H}{k_BT}-\frac{2\Delta S}{k_B}.
$$

With $r$, $\Delta H$ and $\Delta S$ held constant,

$$
\frac{d\ln p_{\mathrm{O_2}}}{dT}
=-\frac{2\Delta H}{k_BT^2}
=\frac{2(2.92)}{0.1097\times1273}
=0.0418\ \text{per K}.
$$

The slope is positive because forming CO$_2$ releases heat: a higher temperature favours dissociation and lowers $K$. Over 10 K, the linear estimate is a factor $e^{0.418}=1.52$. The full temperature dependence gives 1.51, slightly less because the slope decreases as $1/T^2$.

Since $p_{\mathrm{O_2}}\propto r^2$ at fixed temperature, the original pressure is restored by multiplying the ratio by $1/\sqrt{1.51}=0.81$. This restores the oxygen pressure but not the position relative to the iron oxide limits, which also move with temperature.

An error of 10 K thus changes the oxygen pressure far more than 10 ppm of oxygen does in an equilibrated feed. The numerical output lists the main values used in the solution and both variations.

## Numbers as computed

```
Temperature: 1273 K
Total pressure: 760 Torr
Standard pressure: 750.06 Torr
Fed CO2/CO ratio: 1
CO pressure: 380 Torr
CO2 pressure: 380 Torr
Rough reaction enthalpy: -2.92 eV
Rough reaction entropy: -0.89 meV/K
k_B T: 0.1097 eV
Reaction free energy: -1.787 eV
ln K: 16.29
K: 1.188e+07
p_O2 from formula: 5.315e-12 Torr
p_O2 from formula: 7.086e-15 bar
p_O2 from Gibbs minimum: 5.315e-12 Torr
O2 number density: 4.03e+04 per cm3
p_O2 at ratio 10: 5.315e-10 Torr
Rough wustite free energy per half O2: -1.88 eV
Rough magnetite free energy per half O2: -1.6 eV
Iron/wustite limiting ratio: 0.43
Wustite/magnetite limiting ratio: 5.5
Iron/wustite p_O2: 9.8e-13 Torr
Wustite/magnetite p_O2: 1.6e-10 Torr
Rough carbon reaction enthalpy: -1.75 eV
Rough carbon reaction entropy: -1.79 meV/K
Carbon reaction free energy: 0.529 eV
Carbon activity: 0.0041
Dissociation shift of ln p_O2: -1.12e-13
O2 impurity per fed CO2+CO: 10 ppm
Impurity shift of ln p_O2: 0.00016
Same O2 fraction in inert gas: 0.0076 Torr
Ratio where fed formula is 1% high: 7.1e+03
Computed error at that ratio: 0.993 %
Large test ratio: 1e+05
Fed formula there: 0.0531 Torr
Gibbs minimum there: 0.00681 Torr
Equilibrium ratio there: 3.58e+04
Pure CO2 p_O2, formula: 0.009155 Torr
Pure CO2 p_O2, Gibbs minimum: 0.009155 Torr
Temperature slope of ln p_O2: 0.0418 per K
p_O2 factor for +10 K: 1.51
Assumed free-energy error: 0.02 eV
p_O2 factor for that error: 1.44
Rough virial coefficient ceiling: 50 angstrom^3
Largest nonideal shift of ln p_O2: 0.0014
Rough thermal diffusion factor: 0.05
Cold-end temperature: 300 K
Stagnant-gas factor on ratio: 0.93
Stagnant-gas factor on p_O2: 0.865
```
